Henry's function by stable quadrature, and Ohshima's formula within one percent

A calcium fluoride particle of radius 50 nm drifts in rinse water with a mobility of 1.0×10⁻⁴ cm²/(V s). Smoluchowski's law converts this mobility into a zeta potential of 12.8 mV, and Hückel's law into 19.2 mV. Neither is right here: the particle is about four Debye lengths in radius, and the two laws hold for very many and very few. Henry's function f joins them:

μ = (2εζ/3η) f(x), x = κa.

Here μ is the mobility, ε the permittivity of the liquid, η its viscosity, ζ the potential at the slip plane, a the radius and 1/κ the Debye length. In this convention Hückel's law is f = 1 and Smoluchowski's is f = 3/2.

**The forces on the particle**

The sphere is isolated and insulating, with a uniform ζ. The flow is slow and steady and does not slip at the surface. We work to first order in ζ and in the applied field E. The equilibrium potential and charge density are then

ψ = ζ(a/r) e^(−κ(r−a)), ρ = −εκ²ψ.

Gauss's law at the surface gives the particle charge:

Q = 4πa²ε(−dψ/dr at r = a) = 4πεaζ(1+x).

No current enters the sphere, so the applied potential is −E cosθ (r + a³/2r²). With w = a/r its field E₁ has the components

E_r = E cosθ (1 − w³), E_θ = −E sinθ (1 + w³/2).

This form takes the permittivity of the particle as negligible against that of the liquid. A finite value at fixed surface charge adds a normal field at the surface and a small induced charge in the double layer, but leaves f unchanged. With the permittivity neglected, at ζ = 0 this field leaves the ion concentrations uniform. Distortion of the ion cloud therefore begins at order ζ. It exerts a force through the equilibrium field, itself of order ζ, so its effect is of order ζ² and is dropped.

The electric force on the particle follows from the part of the Maxwell stress that contains both fields. On the surface E₁ is tangential and the equilibrium field E₀ is normal, so this part is ε(E₀·n)E₁, a uniform charge density times E₁. The component of E₁ along the applied field is (3/2)E sin²θ, whose mean over the sphere is E. The force is QE.

The liquid carries the opposite charge and drags the particle back. Let u be its velocity, σ its stress and b = ρE₁ the force density. (The force ρE₀ is balanced by pressure.) Let û and σ̂ belong to the same sphere pulled at velocity Û through uncharged liquid. From ∇·σ = −b and ∇·σ̂ = 0,

∇·(σ·û − σ̂·u) = −b·û,

because the viscous terms σ:∇û and σ̂:∇u are equal and the pressure terms vanish for incompressible flow. Integrate over the liquid. The distant surface contributes nothing, since velocities fall at least as 1/r and stresses as 1/r². On the sphere û = Û and u = U, and the normal out of the liquid points into the sphere. With F the hydrodynamic force on the particle and F̂ = −6πηaÛ the Stokes drag,

F·Û = −6πηa U·Û + ∫ b·û dV.

Steady motion requires F + QE = 0. For unit Û along the field,

6πηaU = QE + ∫ ρ E₁·û dV.

The Stokes flow has the components

û_r = cosθ (3w/2 − w³/2), û_θ = −sinθ (3w/4 + w³/4).

The means of cos²θ and sin²θ over a sphere are 1/3 and 2/3. Hence the mean of E₁·û is

(E/3)[(1−w³)(3w/2−w³/2) + 2(1+w³/2)(3w/4+w³/4)]
= E(w − w⁴/4 + w⁶/4).

**From forces to a positive integral**

The whole system is neutral, so Q = −∫4πr²ρ dr. Since U = μE, the definition of f gives f = 6πηaU/(4πεaζE). Therefore

f = κ² ∫ₐ^∞ r e^(−κ(r−a)) [1 − w + w⁴/4 − w⁶/4] dr.

Put r = a/u, so that w = u and dr = −a du/u²:

f = x² ∫₀¹ u⁻³ [1 − u + u⁴/4 − u⁶/4] e^(−x(1/u−1)) du.

In the first two terms set p = 1/u − 1. They become x²∫₀^∞ p e^(−xp) dp = 1. The rest is

f − 1 = (x²/4) ∫₀¹ u(1−u²) e^(−x(1/u−1)) du.

Finally let s = x(1/u−1) and r = s/x, where r from now on denotes this ratio. Then u = 1/(1+r), 1−u² = r(2+r)/(1+r)² and du = −ds/[x(1+r)²], so

f − 1 = ¼ ∫₀^∞ s e^(−s) g(s/x) ds,
g(r) = (2+r)/(1+r)⁵ = (1+r)⁻⁴ + (1+r)⁻⁵.

The variable s is the distance from the surface in Debye lengths. Every factor is positive, so nothing cancels. As x grows, s/x falls and g rises, so f increases steadily. For a thin double layer g → 2, and since ∫s e^(−s) ds = 1, f → 3/2. For a thick one g → 0 and f → 1.

Two bounds will be needed. In the u-integral the exponential is at most 1 and ∫u(1−u²)du = 1/4, so f − 1 ≤ x²/16. Also g is convex and lies above its tangent 2 − 9r; since ∫s²e^(−s)ds = 2, f ≥ 3/2 − 9/(2x).

**Seven terms by hand**

Take x = 4. With s = e^y, ds = s dy, and the integral becomes

f − 1 = ∫ T(y) dy over the whole line, T = ¼ s² e^(−s) g(s/x).

T dies away at both ends, so the trapezoidal rule is the step times the sum of values. Use a step of 1. At y = 0, for instance, s = 1 and r = 0.25, so g = 2.25/1.25⁵ = 0.7373 and T = 0.25 × 0.3679 × 0.7373 = 0.0678. The same arithmetic gives:

y = −4: 0.0002
y = −3: 0.0011
y = −2: 0.0069
y = −1: 0.0316
y = 0: 0.0678
y = 1: 0.0244
y = 2: 0.0002

The sum is 0.132, so f ≈ 1.132. The fine quadrature gives 1.1323. Seven values from a coarse grid have found f to three decimals.

**Why so few terms suffice**

By Poisson's summation formula, the error of the infinite trapezoidal sum with step h is the sum of the Fourier components of T at the non-zero multiples of 2π/h. These are small because T is analytic around the real line. Shift the integration path to Im y = c with 0 < c < π/2. The poles, where 1 + s/x = 0, lie at Im y = ±π and are not crossed. On the new path |e^(−s)| = e^(−|s| cos c), so T still decays. The shift multiplies the component at 2π/h by e^(−2πc/h). With c close to π/2 this gives a bound on the error that falls roughly as e^(−π²/h).

The estimate does not deteriorate at extreme x. On the shifted path |1+r| ≥ 1, so |g| ≤ 2 and the large-x integral stays bounded. For small x, write T = (x²/4) r² e^(−xr) g(r). The factor x² matches that of f − 1, and r²g(r) falls off at both ends of the ln r axis. The relative error of f − 1 therefore stays controlled too.

The general rule is as follows.

1. For given x, take y from ln(min(x,1)) − 20 to ln 60 in steps of 0.2.
2. At each node form s = e^y and T(y).
3. Add the values, multiply by 0.2 and add 1.

The lower limit follows the region s ~ x that matters for small x. Below it T varies as e^(2y), so the neglected piece is less than e^(−37) of f − 1. The upper limit leaves out a tail smaller than e^(−50).

A separate reference comes from the exponential integrals Eₙ(x) = ∫₁^∞ e^(−xt) t⁻ⁿ dt. Write G = e^(−x(1/u−1)), so that dG/du = xG/u². Two integrations by parts of the u-integral give

f − 1 = (x/4) ∫₀¹ (5u⁴−3u²) G du
= ¼[2 − ∫₀¹ (30u⁵−12u³) G du].

The first boundary term vanishes because u³−u⁵ is zero at both ends. With t = 1/u, ∫₀¹ uⁿ⁻² G du = eˣEₙ, and so

f = (3/2)[1 − eˣ(5E₇ − 2E₅)].

Against this form in high-precision arithmetic, at 21 values of x from 10⁻⁵ to 10⁵, the largest relative error of f − 1 was 4.4×10⁻⁴ at step 0.8, 3.9×10⁻⁹ at step 0.4 and 3.9×10⁻¹⁵ at step 0.2. Halving the first step reduced the error by a factor of about 10⁵, as the estimate e^(−π²/h) leads one to expect. The last value is near the rounding level of double precision.

Reducing this closed form to the single function E₁ is less safe in ordinary arithmetic. Let Fₙ = eˣEₙ. Integration by parts gives Fₙ₊₁ = (1 − xFₙ)/n, and repeated use gives

F₅ = 1/4 − x/12 + x²/24 − x³/24 + x⁴F₁/24,
F₇ = 1/6 − x/30 + x²/120 − x³/360 + x⁴/720 − x⁵/720 + x⁶F₁/720.

Inserting both,

f = 1 + x²/16 − 5x³/48 − x⁴/96 + x⁵/96 + (x⁴/8 − x⁶/96)F₁.

At large x, F₁ ≈ 1/x, so two terms of size x⁵/96 must cancel to leave a number near 1.5. At x = 500 they are about 3×10¹¹, and the sixteen digits of double precision leave an absolute error of 5.9×10⁻⁵. At x = 10 the error is only 9.7×10⁻¹⁴. The reduced formula is correct, but its evaluation loses digits as x grows. The loss comes from the reduction, not from the form with E₅ and E₇. That form has limits of its own. Above x ≈ 700 the separate factors eˣ and Eₙ leave the range of double precision, and their product must be computed in scaled form or with higher precision. At small x it still gives f to full precision, but f − 1 ≈ x²/16 is then a small difference of numbers of order 1 and loses its relative accuracy.

The mechanics was tested separately by solving the coupled flow, potential and ion-transport equations at vanishing ζ, without the reciprocal theorem. At x = 1, 4 and 15 this gave f = 1.026663, 1.132311 and 1.306147, within about 2×10⁻⁶ of the quadrature.

**Ohshima's formula**

Ohshima's approximation needs no integral and, as shown below, stays within one percent of f for every x:

f_O = 1 + ½(1+z)⁻³, z = 2.5/[x(1+2e^(−x))].

It has the correct limits, but approaches them differently. At large x, z ≈ 2.5/x and f_O ≈ 3/2 − 3.75/x, while f ≈ 3/2 − 4.5/x. The formula is then high by 0.75/x, or 0.05 % of f at x = 1000, in agreement with the computed error of 0.049 %. At small x, z ≈ 2.5/(3x) and f_O − 1 ≈ 0.864x³, whereas f − 1 ≈ x²/16. At x = 0.01 the formula returns 13 % of the true f − 1. The error of f itself is less than 0.001 %, because f is nearly 1. The one-percent claim therefore concerns f, and through it μ or ζ, and must not be carried over to f − 1.

Between these ends the error changes sign. Relative to f, it peaks at +0.77 % near x = 0.90, falls to −0.97 % near x = 3.88 and rises to +0.81 % near x = 24.

Values at grid points alone do not prove a statement about all x; the gaps need a bound on the slope. For the true function,

df/d ln x = ¼ ∫₀^∞ s e^(−s) [−r g′(r)] ds,
−r g′(r) = r(9+4r)/(1+r)⁶.

The last expression is largest where 16r² + 37r − 9 = 0, at r ≈ 0.222. Since ∫s e^(−s)ds = 1, the slope is at most a quarter of that maximum, 0.1648. For Ohshima's function,

df_O/d ln x = (3/2) z(1+z)⁻⁴ [1 − 2x/(eˣ+2)].

The bracket lies between 0 and 1, because eˣ ≥ ex > 2x for x > 0. The factor z(1+z)⁻⁴ is largest at z = 1/3, where it equals 27/256, so the slope is at most 81/512 = 0.1582.

Both functions increase and are at least 1. The slope of ln(f_O/f) in ln x therefore has a magnitude of at most 0.1648. On a grid with step 0.001 in ln x, no point is further than half a step from a node, and the ratio can change there by no more than 0.0083 %. With this allowance, 9212 nodes from x = 0.1 to 1000 show that f_O is less than 0.974 % too low and less than 0.818 % too high.

The two tails follow from inequalities. For x < 0.1, f − 1 ≤ x²/16. Also z ≥ 2.5/(3x), so f_O − 1 ≤ ½(1.2x)³. The relative error is then below 0.087 %. For x > 1000, (1+z)⁻³ ≥ 1 − 3z and z ≤ 2.5/x, so both functions lie between 3/2 − 4.5/x and 3/2, and the error is below 0.31 %. The one-percent statement thus holds for every positive x, with little to spare near x = 4.

**The calcium fluoride particle**

The rinse water is assumed to be saturated with calcium fluoride and to contain no other salt, so the material enters through its solubility. Calcium fluoride releases one Ca²⁺ and two F⁻ per formula unit, and a rough solubility of 0.2 mmol/L gives the ionic strength

I = ½(4×0.2 + 1×0.4) = 0.60 mmol/L.

With N_A Avogadro's number and I in mol/m³, κ² = 2e²N_A I/(εkT). In water at 298.15 K with relative permittivity 78.4, the Debye length is 12.41 nm. Hence x = 50/12.41 = 4.03, close to the worst case for Ohshima's formula.

For a viscosity of 0.89 mPa s, 3ημ/(2ε) = 19.23 mV, which is Hückel's value. Dividing by f gives

ζ = 19.23 mV / 1.1331 = 16.97 mV.

Ohshima's f of 1.1222 gives 17.14 mV, and f = 3/2 gives Smoluchowski's 12.82 mV. At this fixed mobility the choice between the limiting laws matters by more than 6 mV, and the choice between quadrature and Ohshima's formula by less than 0.2 mV.

The mobility is an assumed round number and the solubility a rough value; neither is a measurement of a particular suspension. The model also assumes a small ζ, and here eζ/kT = 0.66. A fuller calculation kept the nonlinear screening and the distortion of the ion cloud, with rough diffusion coefficients of 8×10⁻⁶ cm²/s for Ca²⁺ and 1.5×10⁻⁵ cm²/s for F⁻. It raised the mobility at fixed ζ by 1.4 % and lowered the inferred ζ to 16.73 mV. This correction is larger than Ohshima's error. It applies to a positive particle, whose counterions are the monovalent fluoride ions. For a negative particle the divalent calcium ions take that role, and the correction must be computed anew. The calculation does not separate the contributions of screening and distortion.

At fixed mobility, a radius 20 % smaller or larger gives 17.35 or 16.65 mV, so an uncertainty of 20 % in the radius also outweighs the error of the formula. A rough 2.5 μmol/L of background ions from air-exposed water shifts ζ by only 0.02 %. In a field of 10 V/cm the potential drop across one radius is 0.05 mV, far below kT/e, and settling is more than seven hundred times slower than the electrophoretic drift. Real particles may also be irregular or clustered, or conduct behind the slip plane; these effects are not sized here. Added salt would change κ, and x would have to be computed anew. A small excess of fluoride matters much less, because it also lowers the dissolved calcium: with a fixed solubility product for the concentrations, 0.1 mmol/L of added sodium fluoride raises the ionic strength by only 0.7 %. A large excess does change κ. The numerical output lists the values used.

Calculated quantities

```
Largest relative error of f-1, kappa*a from 1e-5 to 1e5:
  trapezoidal step 0.8: 4.4e-04
  trapezoidal step 0.4: 3.9e-09
  trapezoidal step 0.2: 3.9e-15
Absolute error of the polynomial form in double precision:
  kappa*a = 10: 9.7e-14
  kappa*a = 100: 2.0e-08
  kappa*a = 500: 5.9e-05
Direct flow solution at vanishing zeta, and quadrature (f):
  kappa*a = 1: 1.026663, 1.026665
  kappa*a = 4: 1.132311, 1.132313
  kappa*a = 15: 1.306147, 1.306149
kappa*a, f by quadrature, f Ohshima, error of Ohshima in percent:
  0.01, 1.000006, 1.000001, -0.001
  0.1, 1.000545, 1.000516, -0.003
  1, 1.026665, 1.034407, +0.754
  10, 1.252772, 1.256014, +0.259
  100, 1.458449, 1.464300, +0.401
  1000, 1.495537, 1.496269, +0.049
Ohshima f-1 over true f-1 at kappa*a = 0.01: 0.133
Turning points of Ohshima's error (kappa*a, percent):
  0.900, +0.7680
  3.877, -0.9657
  24.216, +0.8096
Slope bounds in ln(kappa*a): 0.1648 (f), 0.1582 (Ohshima)
Grid: 9212 points, step 0.00100, allowance 0.0082 %
Certified underestimate below 0.9738 %
Certified overestimate below 0.8179 %
Tail bounds: 0.0864 % (x<0.1), 0.3009 % (x>1000)
Input: T 298.15 K, eps_r 78.4, viscosity 0.89 mPa s
Input: CaF2 solubility 0.2 mmol/L, radius 50 nm
Input: mobility 1.0e-04 cm2/(V s)
Input: diffusion Ca 8.0e-06, F 1.5e-05 cm2/s
Ionic strength 0.60 mmol/L, Debye length 12.41 nm
kappa*a 4.029, f 1.13315, f Ohshima 1.12225
Zeta by quadrature 16.97 mV, by Ohshima 17.14 mV
Zeta by Hueckel 19.23 mV, by Smoluchowski 12.82 mV
e*zeta/kT 0.661; full model f at this zeta 1.14945
Full-model change of mobility +1.44 %
Zeta from the full model 16.73 mV
Zeta for radius -20 %, +20 %: 17.35, 16.65 mV
Background ions 2.5 umol/L change zeta by -0.022 %
Field 10 V/cm: drop over one radius 0.050 mV
Density excess 2.2 g/cm3: settling speed / electrophoretic speed 1.3e-03
```
